# Sinc-Grid Convergence for Anharmonic Silicon–Hydrogen Stretching Levels

## The physical problem

A hydrogen atom bound to a silicon surface vibrates along its bond at roughly 2100 cm⁻¹. The potential flattens as the bond is stretched towards breaking, and in the model used here the first overtone lies below twice the fundamental. A grid calculation of these levels must resolve the short wavelengths that carry appreciable weight in the state and reach far enough into both forbidden regions. These requirements produce different errors, which must be measured separately.

Let $x$ be the bond displacement from equilibrium and take the one-dimensional model

$$
-B\psi''+V\psi=E\psi,\qquad V(x)=D(1-e^{-ax})^2,\qquad B=\frac{\hbar^2}{2\mu}.
$$

Energies are expressed as wavenumbers in cm⁻¹, lengths in nm, and $B$ in cm⁻¹ nm². The reduced mass $\mu$ is that of one hydrogen and one silicon atom. Bending, neighbouring bonds and lattice motion are left out for now.

## The grid Hamiltonian

On the grid $x_j=x_0+jh$, with spacing $h$ and offset $x_0$, define

$$
\phi_j(x)=\frac{\sqrt h}{2\pi}\int_{-\pi/h}^{\pi/h}e^{ik(x-x_j)}dk
=\frac{1}{\sqrt h}\,\frac{\sin[\pi(x-x_j)/h]}{\pi(x-x_j)/h}.
$$

These functions contain wave numbers up to $\pi/h$. By Parseval's theorem their overlap is $(h/2\pi)\int e^{ik(x_i-x_j)}dk=\delta_{ij}$. The kinetic energy inserts a factor $Bk^2$. With $n=i-j$,

$$
T_{ij}=\frac{hB}{\pi}\int_0^{\pi/h}k^2\cos(knh)\,dk .
$$

For $n=0$ this is $T_{jj}=B\pi^2/(3h^2)$. For $n\ne0$, integrate by parts twice. The first boundary term vanishes because $\sin n\pi=0$, and

$$
\int_0^{\pi/h}k^2\cos(knh)\,dk
=-\frac{2}{nh}\int_0^{\pi/h}k\sin(knh)\,dk
=\frac{2\pi(-1)^n}{n^2h^3}.
$$

Hence $T_{ij}=2B(-1)^n/(n^2h^2)$.

The potential elements are defined by the grid sum $h\sum_l\phi_i(x_l)V(x_l)\phi_j(x_l)$. Since $\phi_i(x_l)=\delta_{il}/\sqrt h$, it becomes $V(x_i)\delta_{ij}$. This rule makes the method simple, but for the Morse potential below it does not approximate a finite integral. The functions $\phi_j$ fall only as $1/x$, while $V$ grows exponentially on the repulsive side, so the integral of $\phi_iV\phi_j$ over all $x$ diverges. The grid levels therefore carry no variational guarantee of being upper bounds.

## Reference levels

The Morse potential supplies levels against which the grid can be judged. Put $z=2\lambda e^{-ax}$ and $\lambda=\sqrt{D/B}/a$. Then $d/dx=-az\,d/dz$, and division of the Schrödinger equation by $Ba^2$ gives

$$
\left(z\frac{d}{dz}\right)^2\psi=\left(s^2-\lambda z+\frac{z^2}{4}\right)\psi,\qquad
s^2=\lambda^2-\frac{E}{Ba^2}.
$$

Write $\psi=z^se^{-z/2}f$. Each operation $z\,d/dz$ on $\psi$ becomes $s-z/2+z\,d/dz$ on $f$. Applying it twice gives

$$
\left[\left(s-\frac z2\right)^2-\frac z2\right]f+(2s+1-z)zf'+z^2f''.
$$

Equating this to the right-hand side and dividing by $z$ leaves

$$
zf''+(2s+1-z)f'+\left(\lambda-s-\tfrac12\right)f=0 .
$$

The solution regular at $z=0$ grows as $e^z$ unless it terminates as a Laguerre polynomial. Termination at degree $v$ requires $s=\lambda-v-\tfrac12>0$, so

$$
E_v=D-Ba^2\left(\lambda-v-\tfrac12\right)^2
=2a\sqrt{BD}\left(v+\tfrac12\right)-Ba^2\left(v+\tfrac12\right)^2 .
$$

Take the round values $D=3.5$ eV and $a=15.5$ nm⁻¹. With $B=0.173288$ cm⁻¹ nm², the harmonic wavenumber is 2168.19 cm⁻¹ and the anharmonic constant $Ba^2$ is 41.632 cm⁻¹. The fundamental is therefore $2168.19-2(41.632)\approx2084.9$ cm⁻¹.

## Error from grid spacing

Let $\psi$ be a normalized real eigenfunction, with

$$
\tilde\psi(q)=\frac1{\sqrt{2\pi}}\int\psi(x)e^{-iqx}dx .
$$

Sample it as $c_j=\sqrt h\,\psi(x_j)$ on an infinite grid. A wave number $q$ outside the band is indistinguishable on the grid from $q_f=q-mK$, where $K=2\pi/h$ and the integer $m$ brings $q_f$ into the band. Since $Kh=2\pi$,

$$
e^{iqx_j}=e^{imKx_0}e^{iq_fx_j}.
$$

The elements $T_{ij}$ are the Fourier coefficients of $Bk^2$ on the band. The grid therefore assigns this wave the kinetic energy $Bq_f^2$, whereas the differential equation assigns $Bq^2$. The potential is sampled at the same points in both equations and cancels. The residual $r=(H-E)c$ is

$$
r_j=\sqrt{\frac{h}{2\pi}}\int_{|q|>\pi/h}B(q_f^2-q^2)\tilde\psi(q)e^{iqx_j}dq .
$$

If $d$ is the grid eigenvector with eigenvalue $E_g$, the symmetry of $H$ gives

$$
E_g-E=\frac{\langle d|r\rangle}{\langle d|c\rangle}.
$$

This identity holds on the infinite grid for a nonzero denominator. For $v=5$ and $h=0.008$ nm, with $x_0=0$, diagonalization gives an error of $-0.1534721$ cm⁻¹, and the integral over the lost momenta gives the same printed value.

### Size and sign

To leading order replace $d$ by $c$. Let $q_0=\pi/h$ and consider $q=q_0+\delta$, which folds to $-(q_0-\delta)$. The kinetic difference is

$$
B[(q_0-\delta)^2-(q_0+\delta)^2]=-4Bq_0\delta .
$$

At the folded wave number, the sampled state contains both the original amplitude $\tilde\psi(-q_0+\delta)$ and the folded one, $e^{iKx_0}\tilde\psi(q_0+\delta)$. Multiply the complex conjugate of their sum by the residual. For real $\psi$, $\tilde\psi^*(-q)=\tilde\psi(q)$, and the opposite band edge supplies the complex conjugate. Thus

$$
\Delta E\simeq-8Bq_0\,\mathrm{Re}\int_0^\infty\delta
\left[e^{iKx_0}\tilde\psi(q_0-\delta)\tilde\psi(q_0+\delta)
+|\tilde\psi(q_0+\delta)|^2\right]d\delta .
$$

The upper limit is extended because the integrand is taken to be concentrated near the edge. The first term oscillates as the grid is shifted through one spacing. The second is negative, but replacing $d$ by $c$ neglects corrections that can be comparable with it, so it gives only the size of the non-oscillating part. Both terms are quadratic in the momentum tail.

A harmonic ground state fixes the scale. Let $|\tilde\psi(q)|^2\propto e^{-\sigma^2q^2}$ with $\sigma q_0\gg1$. The product in the first term is $|\tilde\psi(q_0)|^2e^{-\sigma^2\delta^2}$, and $\int_0^\infty\delta e^{-\sigma^2\delta^2}d\delta=1/(2\sigma^2)$. Its amplitude is therefore $4Bq_0|\tilde\psi(q_0)|^2/\sigma^2$. The probability outside the band is

$$
P=2\int_{q_0}^{\infty}|\tilde\psi(q)|^2dq\simeq\frac{|\tilde\psi(q_0)|^2}{\sigma^2q_0},
\qquad\text{so}\qquad |\Delta E|_{\max}\simeq4Bq_0^2P .
$$

The Morse results below use eight equally spaced offsets in a fixed box from −0.09 to 0.25 nm. The last column is the largest absolute error divided by $Bq_0^2P$.

| $v$ | $h$ (nm) | Minimum error (cm⁻¹) | Maximum error (cm⁻¹) | Ratio |
|---|---:|---:|---:|---:|
| 0 | 0.012 | −0.240 | 0.214 | 4.70 |
| 0 | 0.010 | −0.00388 | 0.00358 | 4.45 |
| 0 | 0.008 | −3.10×10⁻⁶ | 2.95×10⁻⁶ | 4.63 |
| 5 | 0.008 | −0.157 | 0.142 | 2.88 |
| 5 | 0.007 | −0.00104 | 0.00098 | 3.43 |
| 5 | 0.006 | −4.16×10⁻⁷ | 3.99×10⁻⁷ | 3.53 |

The harmonic factor 4 gives the right size for both states, while the error changes by orders of magnitude. Both signs occur in every row, so a level that falls on refinement has not thereby been shown to approach from above. At one offset the error may also be accidentally small. Several offsets give a safer estimate.

### How fast the tail falls

For a smooth potential, the leading semiclassical form is $\psi\sim e^{iS(x)}$. Its Fourier integral has phase $S(x)-qx$, stationary at $x_q$ where $S'(x_q)=q$. Differentiating the stationary phase with respect to $q$ leaves $-x_q$, because the terms containing $dx_q/dq$ cancel. Hence $d\ln\tilde\psi/dq\simeq-ix_q$, where $V(x_q)=E-Bq^2$.

When $Bq^2>E$, this point is complex. For the Morse potential,

$$
e^{-ax_q}=1+it,\qquad t=\sqrt{\frac{Bq^2-E}{D}},
$$

where the root has been chosen to give decay. Taking the logarithm gives $\mathrm{Im}\,x_q=-\arctan(t)/a$, and so

$$
-\frac{d\ln|\tilde\psi|}{dq}\simeq\frac{\arctan t}{a}.
$$

For $v=5$ at $q=523.6$ nm⁻¹ this gives 0.0550 nm; the computed slope is 0.0569 nm. The leading formula omits the slow variation of the amplitude.

For $v=0$ the transform can be done in closed form. With $s=\lambda-\tfrac12$, the squared norm of $z^se^{-z/2}$ is $\int z^{2s-1}e^{-z}dz/a=\Gamma(2s)/a$. Since $e^{-iqx}=(z/2\lambda)^{iq/a}$, the Fourier integral has magnitude $2^s|\Gamma(s+iq/a)|/a$. Therefore

$$
|\tilde\psi_0(q)|^2=\frac{4^s|\Gamma(s+iq/a)|^2}{2\pi a\,\Gamma(2s)} .
$$

At very large $q$ the amplitude decays at the rate $\pi/(2a)=0.101$ nm, apart from a power of $q$. At the band edges of the tabulated grids the slopes run from about 0.04 to 0.057 nm, so the useful grids lie well before that limit. Extrapolating with the limiting rate would be too optimistic.

## Error from box length

Now hold $h$ and $x_0$ fixed and delete outer points. The remaining vectors form a subspace of the original vectors, namely those that vanish at the deleted points. By the min–max principle, no ordered eigenvalue can fall. This statement compares two boxes on the same grid; it does not make either result an upper bound to the continuum level.

On a fine grid, deletion resembles a hard wall at the first missing point $L$. Let $\phi$ satisfy the equation with energy $E'$ and $\phi(L)=0$. Multiply its equation by $\psi$, multiply the equation for $\psi$ by $\phi$, subtract, and integrate up to a right-hand wall:

$$
(E'-E)\int_{-\infty}^L\psi\phi\,dx
=-B[\psi\phi'-\phi\psi']_{x=L}
=-B\psi(L)\phi'(L).
$$

The boundary term at $-\infty$ vanishes. In the forbidden region let $\kappa=\sqrt{[V(L)-E]/B}$. Near the wall, $\psi\simeq\psi(L)e^{-\kappa(x-L)}$. Adding the growing solution needed to make $\phi$ vanish gives

$$
\phi\simeq\psi(L)\left[e^{-\kappa(x-L)}-e^{\kappa(x-L)}\right],
\qquad \phi'(L)\simeq-2\kappa\psi(L).
$$

For a weak wall the overlap integral is close to one, hence

$$
\Delta E_{\rm wall}\simeq2B\kappa\,\psi(L)^2 .
$$

The left wall gives the same formula by reflection. It requires a small shift and a potential that varies little over $1/\kappa$; it fails near a turning point.

At $h=0.0025$ nm, right-hand walls at 0.080, 0.090 and 0.100 nm raise $v=5$ by 7.55, 0.324 and 0.00788 cm⁻¹. The formula gives 7.05, 0.294 and 0.00702 cm⁻¹. On the steep side, walls at −0.040 and −0.050 nm raise it by 17.3 and 0.0325 cm⁻¹, against 15.5 and 0.0257 cm⁻¹. Across all the walls examined the grid shift exceeds the formula by 7 to 26 percent of the latter. The excess comes from treating a truncated sinc matrix as a continuum wall. For the five walls quoted, the shift of a true wall with $\phi(L)=0$ lies within 3 percent below the formula, while the excess of the grid shift over the true wall shift roughly halves when $h$ is halved.

## A convergence procedure

The two error laws lead to the following procedure for isolated bound levels:

1. Choose the highest required level and a box extending well into both forbidden regions.
2. Require $B(\pi/h)^2$ to exceed the largest classical kinetic energy. This is a starting condition, not a convergence criterion.
3. Reduce $h$ in the fixed wide box. At each spacing, shift the grid through several fractions of $h$ and retain the largest error over all required levels.
4. Fix the accepted $h$ and $x_0$. Remove points from one side until the permitted rise is reached, restore the full box, and treat the other side likewise.
5. Diagonalize with both sides trimmed and compare with the reference.

If no analytic levels exist, use a finer and wider grid as the reference and confirm that refining it further leaves the results unchanged within the tolerance.

For $v=0$ to 5, allow a spacing error of 0.01 cm⁻¹ and a rise below 0.005 cm⁻¹ from each edge. Spacings were tried downward from 0.0090 nm in steps of 0.0005 nm. The first accepted value is 0.0070 nm, with a worst-offset error of 0.00104 cm⁻¹. Its kinetic cutoff is

$$
0.173288\left(\frac{\pi}{0.0070}\right)^2\simeq34\,904\ \text{cm}^{-1},
$$

far above the $v=5$ energy of 10 665.65 cm⁻¹. Trimming leaves 22 points from −0.049 to 0.098 nm. The largest final error is 0.0022 cm⁻¹, at $v=5$. The fundamental is 2084.92 cm⁻¹, or 258.50 meV, and the first overtone is 4086.58 cm⁻¹, which is 83.26 cm⁻¹ below twice the fundamental.

## Numerical precision and the real surface

The chosen parameters place the fundamental in the rough range of hydrogen-terminated silicon, but they were not fitted to a particular surface. Several omitted effects are much larger than the grid error.

**Substrate motion.** Replacing $\mu$ by the hydrogen mass, as for an immobile substrate, changes the fundamental by −35.1 cm⁻¹. Silicon lattice vibrations extend only to roughly 500 cm⁻¹, so at the stretching frequency a silicon atom responds mainly through its inertia. This favours the reduced mass, and the quoted shift is the size of the opposite limit.

**Bending.** At a fixed angular force constant the moment of inertia varies as bond length squared, so the bending wavenumber varies as inverse bond length. If the bends are assumed to follow the stretch adiabatically, two bends, each with half a quantum of zero-point energy, add

$$
V_b(x)=\nu_b\frac{r_e}{r_e+x}.
$$

With rough values $\nu_b=630$ cm⁻¹ and $r_e=0.15$ nm, the fundamental changes by −11.3 cm⁻¹. This potential has no Morse level formula. An independent finite-difference solution, extrapolated from two spacings, agrees with the sinc levels within $1.8\times10^{-5}$ cm⁻¹. That agreement concerns the one-dimensional potential only. The adiabatic assumption needs a bend faster than the stretch, and here the bend is the slower motion; when stretch and bends are coupled without that assumption, the shift is about −8 cm⁻¹. A real angular force constant also changes with bond length, so the shift is an estimate of size.

**Neighbouring bonds.** Parallel transition dipoles $Qx_{01}$ normal to a triangular monolayer repel. In the in-phase excitation all pair couplings add:

$$
\Delta\nu=\frac{Q^2x_{01}^2}{4\pi\varepsilon_0hc\,d^3}\sum_{j\ne0}\left(\frac{d}{R_j}\right)^3 ,
$$

where $h$ in this formula alone is Planck's constant, $d$ is the nearest-neighbour distance and $R_j$ the distance to bond $j$. For a chosen dynamic charge $Q=0.2e$, $d=0.38$ nm, $x_{01}=0.00903$ nm and a lattice sum of 11.034, the unscreened shift from this resonant coupling is +7.6 cm⁻¹. Electronic screening would alter it. The static dipoles of the neighbours also shift the line, because the mean bond length differs between $v=0$ and $v=1$. That part depends on the permanent bond dipole, is not included here, and need not be smaller.

At 300 K the population ratio of $v=1$ to $v=0$ is $4.5\times10^{-5}$, so hot bands of the stretch itself are weak. The bends are another matter: with two modes at 630 cm⁻¹, about 10 percent of the bonds carry a bending quantum at 300 K. Phonon damping and the error of the Morse shape have not been sized. A grid error of 0.002 cm⁻¹ therefore describes only the solution of the stated equation. For a surface, the bending and dipole estimates alone are each of order 10 cm⁻¹, and the unsized errors come in addition. Most of the values used here appear in the numerical output below.

## Computed results

```
Well depth: 3.5 eV = 28229.4 cm^-1
Morse range parameter a: 15.5 nm^-1
Masses H, Si, reduced: 1.00783, 28.0, 0.97281 u
Kinetic constant B: 0.173288 cm^-1 nm^2
Morse lambda: 26.0396; bound levels: 26
Harmonic wavenumber: 2168.19 cm^-1
Anharmonic constant: 41.632 cm^-1
Wide box: -0.09 to 0.25 nm
Momentum decay v=0, q=448.8 nm^-1: 0.05534; turning point 0.05359 nm
Momentum decay v=5, q=523.6 nm^-1: 0.05685; turning point 0.05495 nm
Folding v=0, h=0.012 nm: error -2.050414e-02; integral -2.050414e-02 cm^-1
Folding v=5, h=0.008 nm: error -1.534721e-01; integral -1.534721e-01 cm^-1
Spacing scan: v, h/nm, cutoff, min error, max error, tail scale/cm^-1
  0 0.014 8726 -3.004e+00 2.554e+00 6.242e-01; ratio 4.81
  0 0.012 11877 -2.404e-01 2.143e-01 5.112e-02; ratio 4.70
  0 0.010 17103 -3.880e-03 3.580e-03 8.724e-04; ratio 4.45
  0 0.008 26723 -3.102e-06 2.952e-06 6.702e-07; ratio 4.63
  5 0.008 26723 -1.571e-01 1.415e-01 5.448e-02; ratio 2.88
  5 0.007 34904 -1.042e-03 9.798e-04 3.037e-04; ratio 3.43
  5 0.006 47508 -4.164e-07 3.989e-07 1.179e-07; ratio 3.53
Box scan for v=5 at h=0.0025 nm: wall/nm, rise, wall formula/cm^-1
  -0.040 1.7345e+01 1.5510e+01
  -0.045 1.1357e+00 9.4990e-01
  -0.050 3.2517e-02 2.5745e-02
  0.080 7.5539e+00 7.0507e+00
  0.090 3.2408e-01 2.9409e-01
  0.100 7.8796e-03 7.0178e-03
  0.110 1.2356e-04 1.0863e-04
Tolerances: spacing 0.010, each edge 0.005 cm^-1
Chosen spacing: 0.0070 nm; worst offset error 0.00104 cm^-1
Chosen points: -0.0490 to 0.0980 nm; number 22
Final levels: v, grid level, Morse level, error/cm^-1
  0 1073.6855 1073.6855 0.00000
  1 3158.6079 3158.6079 0.00000
  2 5160.2654 5160.2654 0.00000
  3 7078.6580 7078.6580 -0.00001
  4 8913.7857 8913.7857 0.00000
  5 10665.6508 10665.6486 0.00223
Fundamental: 2084.922 cm^-1 = 258.497 meV
First overtone: 4086.580 cm^-1
Rigid-substrate shift of fundamental: -35.10 cm^-1
Bend inputs: 630 cm^-1, bond length 0.15 nm
Bend-energy shift of fundamental: -11.33 cm^-1
Bend test, largest level difference: 1.76e-05 cm^-1
Dipole inputs: charge 0.2 e, spacing 0.38 nm, lattice sum 11.034
Transition displacement 0-1: 0.009025 nm
Dipole shift: quantum 7.61, classical 7.75 cm^-1
Population ratio v=1/v=0 at 300 K: 4.544e-05
```
